# Zero skewness and excess kurtosis 3/N of stress-induced threshold mismatch: test program

```python
"""
Result under test: two identical transistors have independent threshold
shifts V = sum of n steps, n Poisson with mean N, steps exponential with
mean eta. Their mismatch D = V_A - V_B has zero skewness and excess
kurtosis 3/N. Shape tests use eta = 1; the example uses mV.
Also tested: single-device shape, characteristic function, tails, and the
effect of relaxing the assumptions.
"""
import numpy as np
from scipy import constants, special, stats
from scipy.linalg import expm

rng = np.random.default_rng(12345)
gl_x, gl_w = np.polynomial.legendre.leggauss(400)
grid = 100.0 * (gl_x + 1.0)          # shifts from 0 to 200 mean steps
grid_w = 100.0 * gl_w
counts = np.arange(1, 151)


def device(mean_count):
    """Nodes and probabilities of one device, including the atom at zero."""
    p = stats.poisson.pmf(counts, mean_count)
    density = stats.gamma.pdf(grid[:, None], counts[None, :]) @ p
    return (np.append(grid, 0.0),
            np.append(density * grid_w, np.exp(-mean_count)))


def shape(values, prob):
    """Variance, skewness and excess kurtosis of a weighted set."""
    mean = np.sum(prob * values)
    c = values - mean
    var = np.sum(prob * c**2)
    return (var, np.sum(prob * c**3) / var**1.5,
            np.sum(prob * c**4) / var**2 - 3.0)


def pair(mean_a, mean_b):
    """All differences of two independent devices, with probabilities."""
    xa, pa = device(mean_a)
    xb, pb = device(mean_b)
    return np.subtract.outer(xa, xb).ravel(), np.outer(pa, pb).ravel()


def sample_shape(d):
    return shape(d, np.full(d.size, 1.0 / d.size))


# ---- example inputs (rough typical values) ----
width_nm, length_nm, thick_nm = 100.0, 30.0, 1.5
density_cm2 = 4.0e11
percolation = 2.0
area_nm2 = width_nm * length_nm
N = density_cm2 * area_nm2 * 1e-14
cap = 3.9 * constants.epsilon_0 * area_nm2 * 1e-18 / (thick_nm * 1e-9)
sheet_mV = 1e3 * constants.e / cap
eta = percolation * sheet_mV
sigma_mV = 2.0 * eta * np.sqrt(N)

# ---- main result by double quadrature ----
quad_kurt = {}
for m in (0.5, 3.0, N):
    x1, p1 = device(m)
    assert abs(p1.sum() - 1.0) < 1e-10
    assert abs(np.sum(x1 * p1) - m) < 1e-8 * m
    v, s, k = shape(x1, p1)
    assert abs(v - 2 * m) < 1e-8 * m
    assert abs(s - 3 / np.sqrt(2 * m)) < 1e-7
    assert abs(k - 6 / m) < 1e-6
    d, p = pair(m, m)
    v, s, k = shape(d, p)
    assert abs(v - 4 * m) < 1e-8 * m
    assert abs(s) < 1e-8 and abs(k - 3 / m) < 1e-6
    quad_kurt[m] = k
    for t in (0.3, 1.3):
        phi = np.exp(-2 * m * t**2 / (1 + t**2))
        assert abs(np.sum(p * np.cos(t * d)) - phi) < 1e-9

# ---- main result by random sampling ----
n_pairs = 2_000_000
va = rng.gamma(rng.poisson(N, n_pairs).astype(float))
vb = rng.gamma(rng.poisson(N, n_pairs).astype(float))
mc_var, mc_skew, mc_kurt = sample_shape(va - vb)
# tolerances are several standard errors of the sample moments
assert abs(mc_var / (4 * N) - 1) < 0.01
assert abs(mc_skew) < 0.015 and abs(mc_kurt - 3 / N) < 0.04

# ---- tails: direct integration against Fourier inversion ----
t_x, t_w = np.polynomial.legendre.leggauss(1500)
t_x, t_w = 25.0 * (t_x + 1.0), 25.0 * t_w
floor = np.exp(-2 * N)
phi_t = np.exp(-2 * N * t_x**2 / (1 + t_x**2))
nodes, probs = device(N)
pois = stats.poisson.pmf(counts, N)
tails = []
for z in (3, 4, 5):
    cut = z * 2 * np.sqrt(N)
    surv = special.gammaincc(counts[None, :], (nodes + cut)[:, None]) @ pois
    direct = 2 * np.sum(probs * surv)
    integral = np.sum(t_w * np.sin(t_x * cut) * (phi_t - floor) / t_x)
    fourier = 1 - floor - 2 * integral / np.pi
    assert abs(direct / fourier - 1) < 1e-5
    tails.append((z, direct, 2 * stats.norm.sf(z)))

# ---- equal steps: explicit double sum over the two counts ----
n_all = np.arange(0, 100)
p_all = stats.poisson.pmf(n_all, N)
_, s_eq, k_equal = shape(np.subtract.outer(n_all, n_all).ravel().astype(float),
                         np.outer(p_all, p_all).ravel())
assert abs(k_equal - 1 / (2 * N)) < 1e-9

# ---- unequal mean counts ----
n_a, n_b = 1.1 * N, 0.9 * N
_, skew_uneq, kurt_uneq = shape(*pair(n_a, n_b))
assert abs(skew_uneq - 3 * (n_a - n_b)
           / (np.sqrt(2) * (n_a + n_b)**1.5)) < 1e-7
assert abs(kurt_uneq - 6 / (n_a + n_b)) < 1e-6

# ---- Gaussian mismatch present before stress ----
matching_mV_um = 1.5
sigma0_mV = matching_mV_um / np.sqrt(area_nm2 * 1e-6)
h_x, h_w = np.polynomial.hermite_e.hermegauss(5)
h_w = h_w / h_w.sum()
d, p = pair(N, N)
total = np.add.outer(d, h_x * sigma0_mV / eta).ravel()
_, _, kurt_initial = shape(total, np.outer(p, h_w).ravel())
formula = 48 * N * eta**4 / (4 * N * eta**2 + sigma0_mV**2)**2
assert abs(kurt_initial - formula) < 1e-6

# ---- mean count varies from pair to pair, common to both partners ----
spread = 0.10
mom2 = mom4 = 0.0
for m in (N * (1 - spread), N * (1 + spread)):
    d, p = pair(m, m)
    mom2 += 0.5 * np.sum(p * d**2)
    mom4 += 0.5 * np.sum(p * d**4)
kurt_spread = mom4 / mom2**2 - 3
assert abs(kurt_spread - (3 / N + 3 * spread**2)) < 1e-6

# ---- independent recovery keeps the count Poisson ----
kept = 0.7
n_big = np.arange(0, 150)
for k in (0, 4, 9, 15):
    thinned = np.sum(stats.poisson.pmf(n_big, N)
                     * stats.binom.pmf(k, n_big, kept))
    assert abs(thinned - stats.poisson.pmf(k, kept * N)) < 1e-11
kurt_recovered = shape(*pair(kept * N, kept * N))[2]

# ---- traps spread in depth: step scaled by u, uniform in [u_min, 1] ----
u_min = 0.6
u = u_min + (1 - u_min) * (gl_x + 1) / 2
depth_factor = np.sum(gl_w / 2 * u**4) / np.sum(gl_w / 2 * u**2)**2
n_dev = 400_000
trap_count = rng.poisson(N, n_dev)
owner = np.repeat(np.arange(n_dev), trap_count)
steps = rng.exponential(size=owner.size) * rng.uniform(u_min, 1, owner.size)
v_depth = np.bincount(owner, weights=steps, minlength=n_dev)
k_depth_mc = sample_shape(v_depth[::2] - v_depth[1::2])[2]
assert abs(k_depth_mc - 3 * depth_factor / N) < 0.08   # sampling noise

# ---- shift feedback: capture rate falls linearly with the full shift ----
# The rate responds to the random step sizes as well as to the count, and this
# lowers the excess kurtosis here. A uniform oxide field would respond to the
# trapped charge, that is, to the count, and leave the value near 0.25.
overdrive_mV, field_power = 600.0, 3.0
a = field_power * eta / overdrive_mV
gen = np.zeros((5, 5))
for k in range(1, 5):
    for j in range(1, k + 1):
        c = special.factorial(k) / special.factorial(k - j)
        gen[k, k - j] += c
        gen[k, k - j + 1] -= a * c


def feedback_shape(generator):
    m = expm(generator * N)[:, 0]
    var = m[2] - m[1]**2
    fourth = m[4] - 4 * m[1] * m[3] + 6 * m[1]**2 * m[2] - 3 * m[1]**4
    return m[1], var, (fourth - 3 * var**2) / (2 * var**2)


fb_mean, fb_var, fb_kurt = feedback_shape(gen)
n_dev = 1_000_000
attempts = rng.poisson(N, n_dev)
v_fb = np.zeros(n_dev)
for i in range(attempts.max()):
    hit = (i < attempts) & (rng.random(n_dev) < 1 - a * v_fb)
    v_fb[hit] += rng.exponential(size=np.count_nonzero(hit))
fb_mc = sample_shape(v_fb[::2] - v_fb[1::2])
assert abs(v_fb.mean() / fb_mean - 1) < 0.005
assert abs(fb_mc[0] / (2 * fb_var) - 1) < 0.015
assert abs(fb_mc[2] - fb_kurt) < 0.06                  # sampling noise

# ---- temperature of use and oxide field ----
t_hot, t_room, act_eV = 398.0, 300.0, 0.08
k_eV = constants.k / constants.e
n_room = N * np.exp(-act_eV / k_eV * (1 / t_room - 1 / t_hot))
kurt_room = shape(*pair(n_room, n_room))[2]
field = overdrive_mV * 1e-3 / (thick_nm * 1e-7) * 1e-6
breakdown = 10.0

print(f"width, length, thickness: {width_nm:.0f}, {length_nm:.0f}, "
      f"{thick_nm:.1f} nm")
print(f"charged defect density: {density_cm2:.1e} cm^-2")
print(f"mean defects per device N: {N:.2f}")
print(f"charge-sheet step: {sheet_mV:.3f} mV")
print(f"percolation factor: {percolation:.1f}")
print(f"mean step eta: {eta:.3f} mV")
print(f"mean shift of one device: {N * eta:.2f} mV")
print(f"std of one device: {eta * np.sqrt(2 * N):.2f} mV")
v, s, k = shape(*device(N))
print(f"one device skewness, excess kurtosis: {s:.4f}, {k:.4f}")
print(f"mismatch std: {sigma_mV:.2f} mV")
print(f"mismatch excess kurtosis, quadrature: {quad_kurt[N]:.6f}")
print(f"mismatch excess kurtosis, 3/N: {3 / N:.6f}")
print(f"sampled pairs: {n_pairs}")
print(f"sampled skewness, excess kurtosis: {mc_skew:.4f}, {mc_kurt:.4f}")
for m in (0.5, 3.0):
    print(f"excess kurtosis by quadrature at N={m}: {quad_kurt[m]:.6f}")
for z, true_p, gauss_p in tails:
    print(f"P(|D|>{z} std): {true_p:.3e}, Gaussian {gauss_p:.3e}, "
          f"ratio {true_p / gauss_p:.2f}")
print(f"equal steps, excess kurtosis: {k_equal:.5f}")
print(f"unequal counts {n_a:.1f}, {n_b:.1f}: skewness {skew_uneq:.4f}, "
      f"excess kurtosis {kurt_uneq:.4f}")
print(f"matching coefficient before stress: {matching_mV_um:.1f} mV um")
print(f"initial mismatch std: {sigma0_mV:.2f} mV")
print(f"excess kurtosis with initial mismatch: {kurt_initial:.4f}")
print(f"common relative spread of N: {spread:.2f}")
print(f"excess kurtosis with this spread: {kurt_spread:.4f}")
print(f"fraction left after recovery: {kept:.2f}")
print(f"N, excess kurtosis after recovery: {kept * N:.2f}, "
      f"{kurt_recovered:.4f}")
print(f"smallest depth factor u: {u_min:.2f}")
print(f"depth multiplier, excess kurtosis: {depth_factor:.4f}, "
      f"{3 * depth_factor / N:.4f}")
print(f"gate overdrive: {overdrive_mV:.0f} mV, "
      f"capture power {field_power:.0f}")
print(f"feedback coefficient per mean step: {a:.5f}")
print(f"mean defects with feedback: {fb_mean:.3f}")
print(f"mismatch std with feedback: {eta * np.sqrt(2 * fb_var):.2f} mV")
print(f"excess kurtosis with feedback: {fb_kurt:.4f}")
print(f"3/(mean defects with feedback): {3 / fb_mean:.4f}")
print(f"simulated excess kurtosis with feedback: {fb_mc[2]:.4f}")
print(f"stress, room temperature: {t_hot:.0f}, {t_room:.0f} K")
print(f"activation energy of N: {act_eV:.2f} eV")
print(f"N, excess kurtosis at room temperature: {n_room:.2f}, "
      f"{kurt_room:.4f}")
print(f"oxide field from overdrive: {field:.2f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm, "
      f"field ratio {field / breakdown:.2f}")
print("all good")
```

Output:

```
width, length, thickness: 100, 30, 1.5 nm
charged defect density: 4.0e+11 cm^-2
mean defects per device N: 12.00
charge-sheet step: 2.320 mV
percolation factor: 2.0
mean step eta: 4.640 mV
mean shift of one device: 55.68 mV
std of one device: 22.73 mV
one device skewness, excess kurtosis: 0.6124, 0.5000
mismatch std: 32.15 mV
mismatch excess kurtosis, quadrature: 0.250000
mismatch excess kurtosis, 3/N: 0.250000
sampled pairs: 2000000
sampled skewness, excess kurtosis: 0.0004, 0.2469
excess kurtosis by quadrature at N=0.5: 6.000000
excess kurtosis by quadrature at N=3.0: 1.000000
P(|D|>3 std): 4.235e-03, Gaussian 2.700e-03, ratio 1.57
P(|D|>4 std): 2.429e-04, Gaussian 6.334e-05, ratio 3.84
P(|D|>5 std): 9.917e-06, Gaussian 5.733e-07, ratio 17.30
equal steps, excess kurtosis: 0.04167
unequal counts 13.2, 10.8: skewness 0.0433, excess kurtosis 0.2500
matching coefficient before stress: 1.5 mV um
initial mismatch std: 27.39 mV
excess kurtosis with initial mismatch: 0.0839
common relative spread of N: 0.10
excess kurtosis with this spread: 0.2800
fraction left after recovery: 0.70
N, excess kurtosis after recovery: 8.40, 0.3571
smallest depth factor u: 0.60
depth multiplier, excess kurtosis: 1.0803, 0.2701
gate overdrive: 600 mV, capture power 3
feedback coefficient per mean step: 0.02320
mean defects with feedback: 10.474
mismatch std with feedback: 26.13 mV
excess kurtosis with feedback: 0.1161
3/(mean defects with feedback): 0.2864
simulated excess kurtosis with feedback: 0.1080
stress, room temperature: 398, 300 K
activation energy of N: 0.08 eV
N, excess kurtosis at room temperature: 5.60, 0.5356
oxide field from overdrive: 4.00 MV/cm
rough breakdown field: 10 MV/cm, field ratio 0.40
all good
```
